\section*{Zero-Point Expansion of a Crystal Containing Hydrogen}

\section*{Problem}

A hydrogen nucleus in a metal is light enough for its zero-point motion to push on the surrounding lattice. Consider a stress-free cubic crystal at zero temperature. Take one formula unit, of volume $V$, as the cell to which every energy below refers.

With the hydrogen nucleus held at rest at its equilibrium site, the static energy $E_{\rm st}(V)$ has its minimum at $V_0$. The bulk modulus there is $B=V_0E_{\rm st}''(V_0)$. The moving nucleus adds the zero-point energy $E_{\rm zp}(V)$ of harmonic modes whose frequencies $\omega$ share one constant mode Grüneisen parameter,
\begin{equation}
\gamma=-\frac{d\ln\omega}{d\ln V}.
\end{equation}

\begin{enumerate}
\item Keep the static energy to second order in $V-V_0$. Find the volume that minimises the total energy, to leading order in the zero-point energy, and show that the stationary point is a minimum.
\item Find the next order. Does it survive when the static energy has a realistic cubic term?
\item Evaluate the expansion for $V_0=17.0$~\AA$^3$, $B=180$~GPa, $\gamma=2$ and three hydrogen modes of $\hbar\omega=60$~meV. How does it change if deuterium replaces hydrogen?
\item How far can the harmonic assumption be trusted for so light a particle?
\end{enumerate}

The volume $V_0$ is not that of the hydrogen-free metal. The room that a motionless hydrogen atom makes for itself is already contained in it. The question concerns the further expansion caused by quantum motion.

\section*{Hints}

\begin{enumerate}
\item Integrate the definition of $\gamma$ to obtain $E_{\rm zp}(V)$. Its negative volume derivative is a pressure.
\item Use the dimensionless strain $\delta=(V-V_0)/V_0$ and look for the small number that multiplies the zero-point term.
\item The cubic static term is fixed by $B'=dB/dP$. Expand $B(V)=VE_{\rm st}''(V)$ to first order in $\delta$.
\item An isotope has the same force constants but a different mass.
\item For the last part, ask how a quartic term in the potential changes with the size of the cage around the hydrogen.
\end{enumerate}

\section*{Solution}

\subsection*{1. The leading expansion}

The quadratic static energy, measured from its minimum, is
\begin{equation}
E_{\rm st}(V)=\frac{B}{2V_0}(V-V_0)^2 .
\end{equation}
The factor $1/V_0$ follows from the definition of $B$: two derivatives give $E_{\rm st}''=B/V_0$.

Since $\gamma$ is constant, integration of its definition gives $\omega(V)=\omega(V_0)(V/V_0)^{-\gamma}$. Every mode scales by the same factor, so with $E_0=E_{\rm zp}(V_0)=\sum_i\hbar\omega_i(V_0)/2$,
\begin{equation}
E_{\rm zp}(V)=E_0\left(\frac{V}{V_0}\right)^{-\gamma},
\qquad
-\frac{dE_{\rm zp}}{dV}=\frac{\gamma E_{\rm zp}(V)}{V}.
\end{equation}
For $\gamma>0$ the second expression is an outward pressure: a larger cell softens the modes and lowers their zero-point energy.

The total energy is stationary when the elastic restoring term balances this pressure:
\begin{equation}
\frac{B}{V_0}(V-V_0)=\frac{\gamma E_0}{V_0}\left(\frac{V}{V_0}\right)^{-\gamma-1}.
\end{equation}
Divide by $B$ and insert $V/V_0=1+\delta$:
\begin{equation}
\delta=\epsilon(1+\delta)^{-\gamma-1},
\qquad \epsilon=\frac{\gamma E_0}{BV_0}.
\label{eq:balance}
\end{equation}
If $|\epsilon|\ll1$, the solution near $V_0$ has $\delta$ of order $\epsilon$. The bracket then differs from one by a term of order $\epsilon$, which changes $\delta$ only at order $\epsilon^2$. Hence $\delta=\epsilon+O(\epsilon^2)$, or
\begin{equation}
\boxed{\,V-V_0=\frac{\gamma E_{\rm zp}(V_0)}{B}\,}
\label{eq:result}
\end{equation}
to leading order. This is an absolute volume, for the same cell to which $E_{\rm zp}$ belongs. The fractional expansion carries a further factor $1/V_0$.

The second derivative of the total energy is
\begin{equation}
E''(V)=\frac{B}{V_0}+\frac{\gamma(\gamma+1)E_0}{V_0^2}
\left(\frac{V}{V_0}\right)^{-\gamma-2}.
\end{equation}
For $\gamma>0$ both terms are positive at every $V>0$, so the stationary point is the single minimum of this model. For $\gamma<0$ and small $|\epsilon|$ the first term dominates near $V_0$. The nearby solution is still a local minimum, but the crystal contracts.

The energy balance shows what drives the expansion. To second order in $\epsilon$, the elastic cost is $BV_0\epsilon^2/2$, while the zero-point energy falls by $\gamma E_0\epsilon=BV_0\epsilon^2$. The net gain is $BV_0\epsilon^2/2$.

If the modes have different parameters $\gamma_i$, their pressures add, and the same argument gives
\begin{equation}
V-V_0=\frac1B\sum_i\gamma_i\frac{\hbar\omega_i}{2}.
\end{equation}
Equation~\eqref{eq:result} then holds with the energy-weighted mean $\gamma=\sum_i\gamma_i\omega_i/\sum_i\omega_i$.

\subsection*{2. The next order}

Expand the right side of Eq.~\eqref{eq:balance} to first order in $\delta$, and then put $\delta=\epsilon$ in the correction:
\begin{equation}
\delta=\epsilon[1-(\gamma+1)\delta]+\dots
=\epsilon-(\gamma+1)\epsilon^2+O(\epsilon^3).
\end{equation}
This is the second-order term of the quadratic model. A cubic static term contributes at the same order, so it must be included before the coefficient can describe a solid.

Write $E_{\rm st}''=(B/V_0)(1-c\delta)$ with $c$ unknown. Then
\begin{equation}
B(V)=VE_{\rm st}''=B(1+\delta)(1-c\delta)=B[1+(1-c)\delta]+O(\delta^2).
\end{equation}
The static pressure is $P=-E_{\rm st}'=-B\delta$ to first order. Therefore $B'=dB/dP=c-1$, and $c=B'+1$. Integrating $E_{\rm st}''$ once over $V$, with $dV=V_0\,d\delta$, gives
\begin{equation}
E_{\rm st}'=B\left[\delta-\frac{B'+1}{2}\delta^2\right]+O(\delta^3).
\end{equation}
The balance and its solution become
\begin{align}
\delta-\frac{B'+1}{2}\delta^2&=\epsilon[1-(\gamma+1)\delta]+\dots,\\
\delta&=\epsilon+\left[\frac{B'+1}{2}-(\gamma+1)\right]\epsilon^2+O(\epsilon^3).
\label{eq:second}
\end{align}
The quadratic model corresponds to $B'=-1$. For $\gamma=2$ its coefficient is $-3$. With $B'=5.5$ the coefficient is $3.25-3=0.25$: the softening of the lattice on expansion nearly cancels the fall of the zero-point pressure. Numerical minimisation gives coefficients $-2.999$ for the quadratic energy and $0.250$ for a Birch--Murnaghan energy with $B'=5.5$. The leading term is the same in both cases.

\subsection*{3. Numbers for hydrogen and deuterium}

The three modes give $E_0=3\times60/2=90$~meV. In units suited to one cell, $B=180$~GPa is $1.1235$~eV/\AA$^3$, so
\begin{equation}
V-V_0=\frac{2\times0.090\ \text{eV}}{1.1235\ \text{eV/\AA}^3}=0.160\ \text{\AA}^3,
\qquad
\epsilon=\frac{0.1602}{17.0}=0.94\,\%.
\end{equation}
The zero-point pressure is $B\epsilon=1.70$~GPa. In a face-centred cubic metal with one hydrogen per metal atom, the cubic cell holds four formula units and $a=(4V)^{1/3}$. Its static value is 4.082~\AA, and the expansion adds 0.0128~\AA, close to $a\epsilon/3$ as expected for a small isotropic strain.

Minimisation gives a fractional expansion of $0.917\,\%$ with the quadratic static energy and $0.945\,\%$ with the Birch--Murnaghan energy. Both lie within 3\,\% of the leading value $0.9425\,\%$, relative to that value.

For deuterium the force constants, $V_0$, $B$ and $\gamma$ are held fixed. Harmonic frequencies vary as $m^{-1/2}$, so $E_0$ is multiplied by $\sqrt{m_{\rm p}/m_{\rm d}}=0.7073$:
\begin{equation}
E_0^{\rm D}=0.7073\times90=63.7\ \text{meV},
\qquad
(V-V_0)^{\rm D}=0.113\ \text{\AA}^3 .
\end{equation}
The hydride is larger than the deuteride by $0.047$~\AA$^3$ per formula unit, or $0.0037$~\AA\ in the lattice parameter. The static volume, common to both, cancels in this difference. These scalings treat the metal atoms as fixed. Within that model the expansion caused by the interstitial nucleus vanishes as $m^{-1/2}$ in the limit of a very heavy nucleus; the zero-point motion of the metal atoms remains (Variation 1).

\subsection*{4. Anharmonic motion}

A model cage makes the question definite. Let hydrogen sit at the octahedral site of a face-centred cubic metal, and let the six nearest and eight next-nearest metal atoms repel it with an energy proportional to (distance)$^{-10}$. If $r$ is the distance to the nearest atoms, all distances scale with $r$. The force constant, a second derivative, varies as $r^{-12}$. Thus $\omega\propto r^{-6}\propto V^{-2}$, which is the origin of $\gamma=2$ here. The strength of the repulsion is set so that the harmonic quantum for hydrogen is 60~meV at $V_0$.

Solving the three-dimensional Schrödinger equation in this cage, with the metal atoms fixed, gives $E_{\rm zp}=101.1$~meV instead of 90~meV. The quantity that sets the expansion, $-V\,dE_{\rm zp}/dV$, rises only from 180.0 to 188.6~meV. The effective parameter is therefore $188.6/101.1=1.87$, below the harmonic value.

The direction of this change follows from scaling. The site has inversion symmetry, so cubic terms are absent and the first correction comes from quartic terms. Their coefficients vary as $r^{-14}$. The mean fourth power of the displacement varies as $(\hbar/m\omega)^2\propto r^{12}$. The correction to the energy thus varies as $r^{-2}\propto V^{-2/3}$: it carries a Grüneisen parameter of $2/3$, not 2. The computed ratio of the increases is $8.6/11.1=0.78$; the difference from $2/3$ comes from higher orders.

Minimising the full quantum energy together with the Birch--Murnaghan energy gives expansions of $0.168$~\AA$^3$ for hydrogen and $0.117$~\AA$^3$ for deuterium. The hydrogen value is 5\,\% above the leading harmonic result. The isotope difference becomes $0.051$~\AA$^3$, about 9\,\% above its harmonic value, because the anharmonic correction is larger for the lighter nucleus. Combining the anharmonic energy with the harmonic $\gamma$ would be inconsistent: $2\times0.1011/1.1235=0.180$~\AA$^3$ exceeds the full result by 7\,\%.

In this calculation the nucleus was confined to a cube around its site by setting the wavefunction to zero on the cube's faces. Opening the walls, in the sense of requiring zero normal slope there instead and so letting the wavefunction be finite at the faces, changes the energy by less than $10^{-6}$~meV, so leakage to neighbouring sites is negligible for the expansion in this model.

\subsection*{The model beside a real hydride}

The parameters are rough values in the regime of palladium monohydride; palladium is used in hydrogen-permeable membranes. The value $\gamma=2$ follows from the chosen repulsion and is not a measured property. The 60~meV is a harmonic quantum, whereas a measured excitation energy already contains anharmonicity; in the model cage the first excitation is 73~meV, above the harmonic quantum, so the two must not be equated. It also lies above the optical peak near 56~meV measured in concentrated palladium hydride, so this cage is stiffer than the real one. The 5\,\% anharmonic correction likewise belongs to this cage, and in a real hydride it can be larger. Since the result is proportional to $\gamma/B$, a 10\,\% error in either moves it by about 10\,\%. Real palladium hydride often contains less than one hydrogen per metal atom. If a fraction $x$ of the sites is filled and the hydrogen atoms vibrate independently with unchanged $\omega$ and $\gamma$, and if $B$ is also unchanged, the expansion per metal atom is multiplied by $x$. This is only a rough rule, because the static volume itself depends on $x$. It falls from 17.0~\AA$^3$ towards about 14.7~\AA$^3$ for pure palladium, and with $\gamma=2$ and a linear interpolation $\omega$ rises by about 12\,\% at $x=0.6$. The same slope, about 2.3~\AA$^3$ per unit of $x$, means that a difference of 0.02 in $x$ shifts the volume as much as the whole isotope effect, so isotopes must be compared at equal composition. The two variations treat finite temperature and a film held by its support. The numbers are for 300~K and full occupation; membranes usually work several hundred kelvin hotter, with far fewer sites filled.

\section*{Variation 1: finite temperature}

\emph{Replace zero temperature by $T=300$~K.} The free energy now takes the place of the energy. For one harmonic mode,
\begin{equation}
F=\frac{\hbar\omega}{2}+k_{\rm B}T\ln\!\left(1-e^{-\hbar\omega/k_{\rm B}T}\right),
\end{equation}
\begin{equation}
\frac{dF}{d\omega}=\hbar\left[\frac12+\frac{1}{e^{\hbar\omega/k_{\rm B}T}-1}\right]=\frac{U}{\omega},
\end{equation}
where $U$ is the mean energy of the mode. Since $d\omega/dV=-\gamma\omega/V$, the outward pressure is $-dF/dV=\gamma U/V$. The leading expansion, measured from the same static $V_0$, is
\begin{equation}
V-V_0=\frac{\gamma U(T)}{B}.
\end{equation}
The three hydrogen modes have $U=109.6$~meV at 300~K, which gives $0.195$~\AA$^3$, or 22\,\% more than at zero temperature. This rise is a harmonic value. In the cage of part 4 the levels are more widely spaced and less populated: $-V\,dF/dV$ is 213~meV at 300~K, below the harmonic 219~meV, so the expansion is $0.190$~\AA$^3$, only 13\,\% above the cage value at zero temperature.

The metal atoms vibrate too. In a Debye model with a rough Debye temperature of 270~K and $\gamma=2.2$, their energy per atom is 26.2~meV at zero temperature and 80.7~meV at 300~K. The corresponding expansions are $0.051$ and $0.158$~\AA$^3$. At 300~K the metal's contribution is thus comparable with that of hydrogen, and a total volume cannot be assigned to hydrogen alone. The two leading terms add to $0.353$~\AA$^3$, while minimising the harmonic free energies with the Birch--Murnaghan energy gives $0.365$~\AA$^3$; the shortfall of the leading law grows from 3\,\% at 300~K to 9\,\% at 700~K. The metal's part cancels between hydride and deuteride if its vibrations are the same in both.

Heating also reduces the isotope difference. The thermal part of the mode energy, $\hbar\omega/(e^{\hbar\omega/k_{\rm B}T}-1)$, decreases with $\omega$ at fixed $T$, so it is larger for deuterium. At high temperature $U$ tends to $k_{\rm B}T$ per mode for either isotope, and the harmonic difference vanishes.

\section*{Variation 2: a film held by its substrate}

\emph{Let the in-plane dimensions stay fixed at their static values, so that the film can strain only along its normal.} Treat the film as elastically isotropic with Poisson ratio $\nu$. At a cubic site, the part of the zero-point energy linear in strain can depend only on the volume change, because the trace is the only linear combination of strains that cubic symmetry leaves unchanged. With normal strain $e$ and $p=\gamma E_0/V_0$, the energy per unit volume is
\begin{equation}
u(e)=\frac12Ce^2-pe,\qquad C=B+\frac43\mu,
\qquad \mu=\frac{3B(1-2\nu)}{2(1+\nu)},
\end{equation}
where $\mu$ is the shear modulus. Inserting $\mu$ gives
\begin{equation}
C=B\,\frac{(1+\nu)+2(1-2\nu)}{1+\nu}=\frac{3B(1-\nu)}{1+\nu}.
\end{equation}
The minimum lies at $e=p/C$. The in-plane strains vanish, so $e$ is also the volume strain. Relative to the free value $p/B$,
\begin{equation}
\frac{e}{\epsilon}=\frac{B}{C}=\frac{1+\nu}{3(1-\nu)}.
\end{equation}
For a rough $\nu=0.39$ this is $1.39/1.83=0.76$. The volume expansion falls by 24\,\%, to $0.72\,\%$. The thickness, however, grows by this whole amount, more than twice the linear strain $\epsilon/3=0.31\,\%$ of the free crystal. The estimate fails if the film slips, yields or detaches, and elastic anisotropy changes the factor with the film's orientation. The values used throughout are collected in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough, palladium monohydride regime)
static volume V0 per formula unit: 17.0 A^3
bulk modulus B: 180 GPa
B in atomic-scale units: 1.1235 eV/A^3
pressure derivative B': 5.5
hydrogen quantum hbar*omega, three modes: 60.0 meV
gamma from numerical cage curvature: 2.0000
LEADING LAW, HARMONIC
E_zp hydrogen: 90.00 meV
zero-point pressure gamma*E_zp/V0: 1.696 GPa
expansion gamma*E_zp/B, hydrogen: 0.1602 A^3
fractional expansion epsilon, hydrogen: 0.9425 %
static lattice parameter: 4.0817 A
lattice parameter increase, hydrogen: 0.01278 A
sqrt(proton mass/deuteron mass): 0.70728
E_zp deuterium: 63.66 meV
expansion, deuterium: 0.1133 A^3
hydride minus deuteride volume: 0.0469 A^3
hydride minus deuteride lattice parameter: 0.00373 A
BEYOND LEADING ORDER
minimum, quadratic static energy: 0.9170 %
minimum, Birch-Murnaghan static energy: 0.9447 %
second-order coefficient, quadratic, minimised: -2.999
second-order coefficient, Birch-Murnaghan, minimised: 0.250
FULL QUANTUM MOTION IN MODEL CAGE
E_zp hydrogen, full: 101.09 meV
E_zp deuterium, full: 69.34 meV
-V dE_zp/dV hydrogen, full: 188.60 meV
gamma*E_zp hydrogen, harmonic: 180.00 meV
effective gamma hydrogen, full: 1.866
expansion hydrogen, full minimisation: 0.1684 A^3
expansion deuterium, full minimisation: 0.1174 A^3
hydride minus deuteride, full: 0.0510 A^3
E_zp change, closed to open cage walls: 3.9e-08 meV
OTHER NEGLECTED EFFECTS
temperature of use: 300 K
hydrogen vibrational energy at that temperature: 109.60 meV
hydrogen expansion at that temperature: 0.1951 A^3
metal Debye temperature (rough): 270 K
metal gamma (rough): 2.2
metal zero-point energy: 26.18 meV
metal zero-point expansion: 0.0513 A^3
metal vibrational energy at temperature of use: 80.67 meV
metal expansion at temperature of use: 0.1580 A^3
Poisson ratio (rough): 0.39
clamped-film/free volume strain: 0.760
clamped-film thickness strain: 0.7159 %
\end{verbatim}
